# Choosing the Displacement for a Hessian from Finite Differences of Gradients: test program

```python
"""Best displacement for a Hessian built from central differences of gradients.

Result under test: with gradient errors bounded by eps and third derivatives
of the gradient bounded by M, the error bound M*h**2/6 + eps/h is smallest at
h = (3*eps/M)**(1/3). The zero-point energy (ZPE) has its own best step, from
the mean square error a**2*h**4 + b**2/h**2 for independent gradient errors.
Rounding errors are not independent: at very short steps those at +h and -h are
nearly opposite, and the ZPE error is then larger than this formula gives.
Symbols: h step (bohr), eps gradient error bound (Eh/bohr), T third derivatives
of the gradient (Eh/bohr^4), M largest |T|, W derivative of ZPE by Hessian.
Molecule: SiH4, RHF/STO-3G. Atomic units unless a label says otherwise.
"""
import os
for name in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS", "MKL_NUM_THREADS"):
    os.environ[name] = "1"
from functools import lru_cache
from itertools import permutations, product
import numpy as np
from scipy import constants
from scipy.interpolate import BarycentricInterpolator
from scipy.linalg import null_space
from scipy.optimize import brentq, minimize_scalar
from pyscf import gto, scf, lib

lib.num_threads(1)
BASIS = "sto-3g"
SYMBOLS = ["Si", "H", "H", "H", "H"]
CORNERS = np.array([[0, 0, 0], [1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
DECIMALS = 5
eps = 0.5 * 10.0 ** (-DECIMALS)
start = {"dm": None}


def molecule(coords):
    return gto.M(atom=[(s, tuple(r)) for s, r in zip(SYMBOLS, coords)],
                 unit="Bohr", basis=BASIS, verbose=0)


def run_scf(coords, checkpoint=False):
    mf = scf.RHF(molecule(coords))
    if not checkpoint:
        mf.chkfile = None
    mf.conv_tol = 1e-11
    mf.conv_tol_grad = 1e-8
    mf.kernel(dm0=start["dm"])
    assert mf.converged
    start["dm"] = np.array(mf.make_rdm1())
    return mf


def gradient(coords):
    return np.array(run_scf(coords).nuc_grad_method().kernel())


def analytic_hessian(coords):
    hess = run_scf(coords, checkpoint=True).Hessian().kernel()
    return np.array(hess).transpose(0, 2, 1, 3).reshape(15, 15)


def bond_slope(r):
    return gradient(CORNERS * r / np.sqrt(3))[1].sum()


bond = brentq(bond_slope, 2.5, 3.0, xtol=1e-6)
x0 = CORNERS * bond / np.sqrt(3)


def displaced(atom, axis, step):
    coords = x0.copy()
    coords[atom, axis] += step
    return coords


# The 24 tetrahedral operations are signed permutations of the axes.
operations = []
for perm in permutations(range(3)):
    for signs in product((1, -1), repeat=3):
        if np.prod(signs) == 1:
            R = np.zeros((3, 3), dtype=int)
            for row in range(3):
                R[row, perm[row]] = signs[row]
            image = [int(np.where((CORNERS == R @ c).all(axis=1))[0][0])
                     for c in CORNERS]
            operations.append((R, image))


@lru_cache(maxsize=None)
def all_gradients(h):
    """Gradients for +h and -h in all 15 coordinates; columns = coordinates."""
    table = {1: np.full((15, 15), np.nan), -1: np.full((15, 15), np.nan)}
    for atom, sign in ((1, 1), (1, -1), (0, 1)):
        g = gradient(displaced(atom, 0, sign * h))
        for R, image in operations:
            axis = int(np.argmax(np.abs(R[:, 0])))
            turned = np.zeros((5, 3))
            turned[image] = g @ R.T
            new_sign = int(sign * R[axis, 0])
            table[new_sign][:, 3 * image[atom] + axis] = turned.ravel()
    assert not np.isnan(table[1]).any() and not np.isnan(table[-1]).any()
    return table[1], table[-1]


def difference_hessian(h, rounded=False):
    plus, minus = all_gradients(float(h))
    if rounded:
        plus, minus = np.round(plus, DECIMALS), np.round(minus, DECIMALS)
    return (plus - minus) / (2 * h)


def third_derivatives(p, rounded):
    return 2 * (difference_hessian(2 * p, rounded)
                - difference_hessian(p, rounded)) / p**2


H_ref = analytic_hessian(x0)

# Pilot estimate from rounded gradients, and a check of the symmetry expansion.
pilot = 0.1
T_pilot = third_derivatives(pilot, True)
M = np.abs(T_pilot).max()
h_best = (3 * eps / M) ** (1 / 3)
direct = gradient(displaced(3, 1, pilot)).ravel()
assert np.abs(direct - all_gradients(pilot)[0][:, 10]).max() < 1e-6

# Third derivatives for Si along x from second differences of analytic
# Hessians; a half turn about z carries the +x displacement into -x.
T_fine = third_derivatives(0.05, False)
M_fine = np.abs(T_fine).max()
d = 0.1
H_up = analytic_hessian(displaced(0, 0, d))
half_turn = np.diag([-1, -1, 1])
turn_image = next(im for R, im in operations if (R == half_turn).all())
P = np.zeros((15, 15))
for atom in range(5):
    new = turn_image[atom]
    P[3 * new:3 * new + 3, 3 * atom:3 * atom + 3] = half_turn
H_down = P @ H_up @ P.T
T_analytic = (H_up[:, 0] - 2 * H_ref[:, 0] + H_down[:, 0]) / d**2
pilot_noise = 3 * eps / pilot**3
# Allowances: next Taylor term (5 % of M) and the rounding of pilot gradients.
assert np.abs(T_fine[:, 0] - T_analytic).max() < 0.05 * M_fine
assert np.abs(T_pilot[:, 0] - T_analytic).max() < 0.05 * M_fine + pilot_noise
top = int(np.argmax(np.abs(T_fine[:, 0])))


def worst_error(D, h):
    """Largest element error when the gradient errors take their worst signs."""
    return max(np.abs(D - H_ref + s * eps / h).max() for s in (1, -1))


factors = (0.5, 0.8, 1.0, 1.25, 2.0)
least_bound = 1.5 * eps / h_best
error_at_best = worst_error(difference_hessian(h_best), h_best)
assert abs(error_at_best / least_bound - 1) < 0.04
scan = []
for c in factors:
    h = c * h_best
    D = difference_hessian(h)
    truncation = np.abs(D - H_ref).max()
    actual = np.abs(difference_hessian(h, True) - H_ref).max()
    bound = M_fine * h**2 / 6 + eps / h
    ratio = worst_error(D, h) / error_at_best
    law = (c**2 + 2 / c) / 3
    assert abs(ratio / law - 1) < 0.05
    assert actual <= 1.02 * bound
    scan.append((h, truncation, eps / h, worst_error(D, h), actual, ratio, law))

# Locate the minimum with difference Hessians interpolated between the steps.
nodes = np.array(factors)
between = BarycentricInterpolator(
    nodes, np.array([difference_hessian(c * h_best).ravel() for c in factors]))


def interpolated_error(log_c):
    c = np.exp(log_c)
    return worst_error(np.reshape(between(c), (15, 15)), c * h_best)


search = minimize_scalar(interpolated_error, method="bounded",
                         bounds=(np.log(0.5), np.log(2.0)),
                         options={"xatol": 0.001})
h_search = h_best * np.exp(search.x)
# The minimum is flat and M carries pilot noise, hence 6 %.
assert abs(h_search / h_best - 1) < 0.06

# Vibrations and zero-point energy, with translations and rotations removed.
masses_u = np.array(molecule(x0).atom_mass_list(isotope_avg=True), dtype=float)
root_m = np.repeat(np.sqrt(masses_u * constants.atomic_mass / constants.m_e), 3)
rigid = []
for axis in np.eye(3):
    rigid.append(root_m * np.tile(axis, 5))
    rigid.append(root_m * np.cross(axis, x0).ravel())
vib_space = null_space(np.array(rigid))
assert vib_space.shape == (15, 9)
to_cm = constants.physical_constants["hartree-inverse meter relationship"][0] / 100


def vib_matrix(H):
    sym = (H + np.swapaxes(H, -1, -2)) / 2
    return vib_space.T @ (sym / np.outer(root_m, root_m)) @ vib_space


def zpe(H):
    return 0.5 * np.sqrt(np.linalg.eigvalsh(vib_matrix(H))).sum(axis=-1)


lam, U = np.linalg.eigh(vib_matrix(H_ref))
assert lam.min() > 0
omega = np.sqrt(lam)
modes = (vib_space @ U) / root_m[:, None]
W = (modes / (4 * omega)) @ modes.T
sigma = eps / np.sqrt(3)
a = (W * T_fine).sum() / 6
b = sigma * np.linalg.norm(W) / np.sqrt(2)
h_zpe = (b**2 / (2 * a**2)) ** (1 / 6)


def predicted_zpe_error(h):
    return np.sqrt(a**2 * h**4 + b**2 / h**2)


rng = np.random.default_rng(7)
zpe_ref = zpe(H_ref)
zpe_scan = []
for c in (0.5, 1.0, 1.5):
    h = c * h_zpe
    e_plus = rng.uniform(-eps, eps, (3000, 15, 15))
    e_minus = rng.uniform(-eps, eps, (3000, 15, 15))
    sample = zpe(difference_hessian(h) + (e_plus - e_minus) / (2 * h))
    rms = np.sqrt(np.mean((sample - zpe_ref) ** 2))
    # Sampling scatter and the next Taylor term stay below 10 %.
    assert abs(rms / predicted_zpe_error(h) - 1) < 0.10
    zpe_scan.append((h, rms * to_cm, predicted_zpe_error(h) * to_cm))
assert zpe_scan[1][1] < min(zpe_scan[0][1], zpe_scan[2][1])

bohr_A = constants.physical_constants["Bohr radius"][0] * 1e10
print("SiH4, RHF/STO-3G, optimized tetrahedral geometry")
print(f"Si-H bond length: {bond:.5f} bohr = {bond * bohr_A:.5f} angstrom")
print(f"masses Si, H: {masses_u[0]:.4f}, {masses_u[1]:.4f} u")
print(f"gradient decimals kept: {DECIMALS}")
print(f"gradient error bound eps: {eps:.2e} Eh/bohr")
print(f"pilot steps: {pilot:.2f} and {2 * pilot:.2f} bohr")
print(f"M from rounded pilot gradients: {M:.4f} Eh/bohr^4")
print(f"M from unrounded gradients, steps 0.05, 0.10: {M_fine:.4f} Eh/bohr^4")
print(f"largest T in the Si x column (row {SYMBOLS[top // 3]} {'xyz'[top % 3]}):")
print(f"  from unrounded gradients: {T_fine[top, 0]:.4f} Eh/bohr^4")
print(f"  from analytic Hessians: {T_analytic[top]:.4f} Eh/bohr^4")
print(f"largest |T| in an H column: {np.abs(T_fine[:, 3:]).max():.4f} Eh/bohr^4")
print(f"bound on pilot noise in T: {pilot_noise:.4f} Eh/bohr^4")
print(f"(h*/p)^3: {(h_best / pilot)**3:.4f}")
print(f"best step h* by formula: {h_best:.5f} bohr = {h_best * bohr_A:.5f} angstrom")
print(f"best step by numerical search: {h_search:.5f} bohr")
print(f"least error bound 3 eps/(2 h*): {least_bound:.3e} Eh/bohr^2")
print(f"Si diagonal Hessian element: {H_ref[0, 0]:.5f} Eh/bohr^2")
print(f"H diagonal Hessian element: {H_ref[3, 3]:.5f} Eh/bohr^2")
print("Scan: h (bohr); truncation, noise bound, worst, rounded (Eh/bohr^2);")
print("      worst error relative to h*, measured and by the cost law")
for r in scan:
    print(f"  {r[0]:.5f}; {r[1]:.3e}, {r[2]:.3e}, {r[3]:.3e}, {r[4]:.3e};"
          f" {r[5]:.3f}, {r[6]:.3f}")
print("harmonic wavenumbers (cm^-1): " + " ".join(f"{w * to_cm:.1f}" for w in omega))
print(f"zero-point energy: {zpe_ref * to_cm:.2f} cm^-1")
print(f"noise standard deviation sigma: {sigma:.3e} Eh/bohr")
print(f"ZPE truncation coefficient a: {a * to_cm:.2f} cm^-1/bohr^2")
print(f"ZPE noise coefficient b: {b * to_cm:.5f} cm^-1 bohr")
print(f"best step for ZPE: {h_zpe:.5f} bohr")
print("ZPE scan: h (bohr); rms error of 3000 samples, predicted (cm^-1)")
for r in zpe_scan:
    print(f"  {r[0]:.5f}; {r[1]:.4f}, {r[2]:.4f}")
print(f"predicted ZPE rms error at h*, independent errors: {predicted_zpe_error(h_best) * to_cm:.4f} cm^-1")
print(f"predicted ZPE rms error at 0.001 bohr, independent errors: "
      f"{predicted_zpe_error(0.001) * to_cm:.3f} cm^-1")
print("all good")
```

Output:

```
SiH4, RHF/STO-3G, optimized tetrahedral geometry
Si-H bond length: 2.68622 bohr = 1.42149 angstrom
masses Si, H: 28.0850, 1.0080 u
gradient decimals kept: 5
gradient error bound eps: 5.00e-06 Eh/bohr
pilot steps: 0.10 and 0.20 bohr
M from rounded pilot gradients: 1.0200 Eh/bohr^4
M from unrounded gradients, steps 0.05, 0.10: 1.0178 Eh/bohr^4
largest T in the Si x column (row Si x):
  from unrounded gradients: -1.0178 Eh/bohr^4
  from analytic Hessians: -1.0175 Eh/bohr^4
largest |T| in an H column: 0.2251 Eh/bohr^4
bound on pilot noise in T: 0.0150 Eh/bohr^4
(h*/p)^3: 0.0147
best step h* by formula: 0.02450 bohr = 0.01296 angstrom
best step by numerical search: 0.02451 bohr
least error bound 3 eps/(2 h*): 3.061e-04 Eh/bohr^2
Si diagonal Hessian element: 0.52827 Eh/bohr^2
H diagonal Hessian element: 0.12632 Eh/bohr^2
Scan: h (bohr); truncation, noise bound, worst, rounded (Eh/bohr^2);
      worst error relative to h*, measured and by the cost law
  0.01225; 2.548e-05, 4.082e-04, 4.336e-04, 2.361e-04; 1.417, 1.417
  0.01960; 6.522e-05, 2.551e-04, 3.203e-04, 2.103e-04; 1.047, 1.047
  0.02450; 1.019e-04, 2.041e-04, 3.060e-04, 1.721e-04; 1.000, 1.000
  0.03062; 1.592e-04, 1.633e-04, 3.225e-04, 2.715e-04; 1.054, 1.054
  0.04900; 4.075e-04, 1.020e-04, 5.096e-04, 3.123e-04; 1.665, 1.667
harmonic wavenumbers (cm^-1): 1169.6 1169.6 1169.6 1266.7 1266.7 2862.4 2928.2 2928.2 2928.2
zero-point energy: 8844.43 cm^-1
noise standard deviation sigma: 2.887e-06 Eh/bohr
ZPE truncation coefficient a: -1433.23 cm^-1/bohr^2
ZPE noise coefficient b: 0.02524 cm^-1 bohr
best step for ZPE: 0.02318 bohr
ZPE scan: h (bohr); rms error of 3000 samples, predicted (cm^-1)
  0.01159; 2.2741, 2.1866
  0.02318; 1.3402, 1.3338
  0.03477; 1.8666, 1.8787
predicted ZPE rms error at h*, independent errors: 1.3423 cm^-1
predicted ZPE rms error at 0.001 bohr, independent errors: 25.244 cm^-1
all good
```
